# Critical AlGaN barrier thickness from the surface-donor model, part 2

An undoped, metal-polar AlGaN barrier of thickness $t$ lies on thick GaN. Surface donors at depth $E_D$ below the barrier's conduction-band edge can supply $n_s$ electrons per area to a channel on the GaN side of the interface. We seek the critical thickness $t_{cr}$ and $n_s$, and ask how far temperature and slow charge transfer change them.

The conduction-band step is $\Delta E_C$, the net interface polarization charge $\sigma$, the permittivity $\varepsilon$, and $q>0$ the elementary charge. Energies in formulas are in joules; when they are given in eV, one factor $q$ cancels. The coordinate $z$ runs from the surface into the crystal. A compensating surface charge $+P_g$, with $P_g$ the magnitude of the GaN polarization, keeps the buffer field-free, so the surface sheet before transfer is $-\sigma$ and the barrier field is $F_0=\sigma/\varepsilon$. In general its magnitude is

$$F=\frac{\sigma-qn_s}{\varepsilon}. \qquad (1)$$

With $\mu(n_s)$ the height of the Fermi level above the GaN edge at the interface, the zero-temperature results are

$$t_{cr}=\frac{\varepsilon\,(E_D-\Delta E_C)}{q\sigma}, \qquad (2)$$

$$E_D-qFt-\Delta E_C+\mu(n_s)=0 , \qquad (3)$$

and, with $\mu$ neglected,

$$n_s=\frac{\sigma}{q}\left(1-\frac{t_{cr}}{t}\right),\qquad t\ge t_{cr}. \qquad (5)$$

At temperature $T$, with a fraction $p$ of the donors ionized, the surface edge lies at

$$E_D+k_BT\ln\frac{2p}{1-p}$$

above the Fermi level.

The example has $E_D=1.65$ eV, $\Delta E_C=0.45$ eV, $\sigma=2.40\ \mu\text{C/cm}^2$, relative permittivity 9.5, channel mass $m=0.20\,m_e$ and $10^{14}$ donors per cm$^2$. Hence $\sigma/q=1.498\times10^{13}\ \text{cm}^{-2}$, $F_0=0.285$ V/nm and $t_{cr}=4.206$ nm; 0.1 eV more in $E_D$ adds 0.35 nm.

For a 20 nm barrier at 300 K, treating the barrier as a hard wall gives $\mu=0.51$ eV. The better estimate, with the finite step and barrier mass $0.25\,m_e$, gives $\mu=0.37$ eV, a field of about 0.76 MV/cm and $n_s=1.10\times10^{13}\ \text{cm}^{-2}$.

### Temperature

At finite temperature some donors are ionized below $t_{cr}$, and the threshold becomes a smooth rise. To see this, Poisson's equation was solved numerically with semiclassical Fermi–Dirac electrons and the donor occupation above. The onset was marked by a density of $10^{10}\ \text{cm}^{-2}$. It lies at 4.183 nm at 10 K and 4.062 nm at 40 K, which is 0.02 nm and 0.14 nm below the 4.206 nm of (2).

With quantized levels behind a hard wall these values move to 4.190 nm and 4.066 nm. The donor term supplies most of the shifts, provided that the compensating charge $+P_g$ is carried by something other than these donors, so that $p$ starts from zero. If the same donors carry it (about $2\times10^{13}\ \text{cm}^{-2}$), the onsets lie near 4.21 nm and 4.16 nm instead. At the marked density $p=10^{-4}$, so the surface edge is lowered by $8.5\,k_BT$. Divided by $qF_0$, this is 0.03 nm at 10 K and 0.10 nm at 40 K. The differences come from the Fermi level in the channel and the slight screening of the field.

At 300 K the same semiclassical treatment gives $1.0\times10^{12}\ \text{cm}^{-2}$ at $t=t_{cr}$, about 7 percent of $\sigma/q$, and $4\times10^{8}\ \text{cm}^{-2}$ at half that thickness. The second value holds for the 200 nm of GaN included in the calculation. So few electrons hardly bend the band and spread through all of it, so a thicker buffer would hold more. The value also assumes no background doping: even $10^{15}$ shallow donors per cm$^3$ amount to $2\times10^{10}\ \text{cm}^{-2}$ over 200 nm. The first value is too high, because the lowest level, about 0.075 eV behind a hard wall, is three times $k_BT$: quantized levels give $0.8$ to $0.9\times10^{12}\ \text{cm}^{-2}$, about 6 percent of $\sigma/q$. If the donors also carry $+P_g$, the semiclassical value halves to about $5\times10^{11}\ \text{cm}^{-2}$. It also depends on the assumed donor density: $2\times10^{13}$ and $10^{15}$ donors per cm$^2$ give $0.8$ and $1.4\times10^{12}\ \text{cm}^{-2}$ instead of $1.0\times10^{12}\ \text{cm}^{-2}$. At room temperature, then, the density is not zero at $t_{cr}$, and it dies away over about a nanometre below it: with quantized levels, the finite step and 100 nm of GaN it is $3\times10^{11}\ \text{cm}^{-2}$ at 0.5 nm and $7\times10^{10}\ \text{cm}^{-2}$ at 1 nm below $t_{cr}$.

### Can the electrons get across?

Formula (5) assumes equilibrium between surface and channel. An electron tunnelling at the donor energy meets a barrier of height $E_D-qFz$, which falls from $E_D$ to $\Delta E_C$ when $\mu$ is neglected. With barrier mass $m_b$, the WKB exponent is

$$G=\frac{2\sqrt{2m_b}}{\hbar}\int_0^t\sqrt{E_D-qFz}\,dz
=\frac{4\sqrt{2m_b}}{3\hbar qF}\left(E_D^{3/2}-\Delta E_C^{3/2}\right).$$

Since $qF=(E_D-\Delta E_C)/t$ at and above threshold, $G$ is proportional to $t$. For $m_b=0.25\,m_e$ it is 21.8 at $t_{cr}$ and 103.5 at 20 nm. With a rough attempt rate $\nu=10^{13}\ \text{s}^{-1}$, the time $e^G/\nu$ is 0.3 ms at $t_{cr}$ and about $10^{32}$ s at 20 nm. The second time is very sensitive to the neglected $\mu$. With the finite-step value $\mu=0.37$ eV, (3) gives $qFt=1.57$ eV and the barrier height ends at 0.08 eV, so $G$ falls to about 91 and the time to about $5\times10^{26}$ s. Equation (3) omits the thermal donor term; the self-consistent 300 K profile, with its field of 0.76 MV/cm, has a drop of 1.53 eV and ends at 0.12 eV, which gives $G\approx93$ and $2\times10^{27}$ s. The hard-wall value $\mu=0.51$ eV would give 85 and $10^{24}$ s. These exponents assume a parabolic band, which overstates the decay 1.65 eV deep in a 4 eV gap. A two-band dispersion gives $G=18.5$ and $10^{-5}$ s at $t_{cr}$, and $G\approx79$ to 80 and $10^{21}$ to $10^{22}$ s at 20 nm, which is still far too long to matter.

Thermal emission over the top takes roughly $e^{E_D/k_BT}/\nu$, which is $5\times10^{14}$ s at 300 K but 1 s at 640 K. These are upper estimates: tunnelling through the tip of the sloping barrier after thermal excitation, or field lowering of a Coulombic donor, shortens the 300 K time to about $10^{11}$–$10^{12}$ s and moves the 1 s point to 550–610 K. Acting together, the two effects give $10^{9}$ to $10^{11}$ s and 515 to 565 K, if the donor is treated as an isolated Coulomb centre. All these are escape times of a single electron. A small departure from equilibrium relaxes faster, because only a small part of the donors has to exchange charge before the change of the field restores the balance. For plain emission over the top of the 20 nm barrier the relaxation time is $4\times10^{11}$ to $5\times10^{12}$ s at 300 K and reaches 1 s at 520–545 K, depending on whether the attempt rate or the thermionic (Richardson) current sets the flux. With the attempt rate, tunnelling through the tip shortens it to $4\times10^{8}$ to $4\times10^{9}$ s with the 1 s point at 485 to 500 K, and Coulomb lowering on top of that to about $10^{6}$ to $10^{8}$ s and 415 to 460 K. Near threshold, then, tunnelling maintains equilibrium, but only in a limited range. With the finite-step band profile the single-electron tunnelling time passes 1 s at 6 to 7 nm and lies between a day and a few years at 10 nm. The relaxation time for $10^{14}$ donors per cm$^2$ passes 1 s at 7 to 8 nm and lies between about ten minutes and a week at 10 nm. In the 20 nm barrier direct tunnelling is closed, and the thermal route is slow at room temperature, with a relaxation time from about a week to a century or more. The charge would fall out of equilibrium while the wafer cools, somewhere between about 420 and 550 K. Leakage along defects could keep the exchange open for longer. The 300 K density found above is thus an equilibrium value, which a real wafer need not reach. Within the model the difference is small: with all parameters held fixed, the equilibrium density at 600 K is $1.11\times10^{13}\ \text{cm}^{-2}$, about 1 percent higher.

### Comparison with real transistors

Barriers of about 20 nm and densities near $10^{13}\ \text{cm}^{-2}$ are typical of AlGaN/GaN transistors, so the example lies in the practical range. The assumption most plainly broken in a device is the free surface: under the gate, a metal fixes the surface barrier. At zero gate bias the band-edge argument still holds if the metal's barrier height replaces $E_D$. A height 0.3 eV below the donor depth used here would reduce the critical thickness by $3\times0.35\approx1.05$ nm, to about 3.2 nm. On the free surface, the single sharp level is also an idealization. If the donor states are spread in energy below the highest filled one with a density $D$ per area and energy, the surface edge rises to $E_D+n_s/D$. The threshold (2) is unchanged, but (5) is multiplied by $1/(1+\varepsilon/(q^2tD))$, which is about 0.8 for $D=10^{13}\ \text{cm}^{-2}\text{eV}^{-1}$ at 20 nm.

The field of 2.85 MV/cm at onset is large, but it does not imply avalanche breakdown of the unbiased barrier. A carrier crossing the barrier gains 1.2 eV from the field at onset, and about 1.5 to 1.7 eV in the 20 nm barrier, while creating an electron–hole pair requires at least the gap, roughly 4 eV in the barrier. An electron that then drops down the step has 1.65 eV at onset and about 2.0 to 2.2 eV in the 20 nm structure, still below the GaN gap of 3.4 eV. The argument fails once an applied bias raises the potential drop along a carrier's path above the gap.

## Variation 1: no surface donors

*Suppose that the surface has no donor states able to give up electrons, but keeps the compensating charge $+P_g$ as a fixed charge. Can polarization still produce an electron gas?*

Yes, with the barrier's valence band as the source. Because the fixed charge is kept, the surface sheet before transfer is still $-\sigma$ and the field is still $F_0$. The valence electrons at the surface lie one gap $E_g$ below the conduction-band edge, so $E_g$ takes the place of $E_D$ in the argument leading to (2):

$$t_h=\frac{\varepsilon(E_g-\Delta E_C)}{q\sigma}=\frac{(4.0-0.45)\ \text{V}}{0.285\ \text{V/nm}}\approx12.4\ \text{nm}.$$

Beyond this thickness the channel electrons leave holes at the surface. With donors dense enough not to be used up, this limit is not reached: transfer starts at 4.2 nm, and the surface edge is then held at $E_D$, well short of $E_g$. The value of $t_h$ is a band-edge estimate. The field $F_0$ is already present at this threshold and confines the holes at the surface, which for a hole mass near $m_e$ raises $t_h$ by roughly a nanometre (use the triangular-well formula of Variation 2). It also assumes equilibrium between the surface valence band and the channel, which the long transfer times found above make doubtful at room temperature.

## Variation 2: a buffer that takes up charge

*The GaN contains $N=10^{16}\ \text{cm}^{-3}$ empty deep traps. Far from the interface its conduction-band edge lies $u=2.5$ eV above the Fermi level. How does $t_{cr}$ change?*

Neglect confinement at first. At onset the GaN edge at the interface then touches the Fermi level, so the band must rise by $u$ into the buffer. Filled traps supply the curvature. If they are all filled over a width $w$ and empty beyond it, two integrations of Poisson's equation from the field-free edge give

$$u=\frac{q^2Nw^2}{2\varepsilon}\quad\Rightarrow\quad w=\sqrt{\frac{2\varepsilon u}{q^2N}} .$$

The negative charge per area has magnitude

$$Q=qNw=\sqrt{2\varepsilon Nu}.$$

Here $w\approx0.5\ \mu$m and $Q/q=5.1\times10^{11}\ \text{cm}^{-2}$. Traps fill only where their level lies below the Fermi level, so this result requires the trap level to lie about $u$ below the band edge. For a shallower trap its depth replaces $u$ in $Q$: depths of 1.0 eV and 0.6 eV give $3.2\times10^{11}$ and $2.5\times10^{11}\ \text{cm}^{-2}$. These electrons come from the surface donors, so the surface sheet at onset is $-\sigma+Q$ and the barrier field is $(\sigma-Q)/\varepsilon$. The potential drop needed is still $E_D-\Delta E_C$, hence

$$t_{cr}'=\frac{\varepsilon(E_D-\Delta E_C)}{q(\sigma-Q)}=\frac{4.206\ \text{nm}}{1-0.0512/1.498}\approx4.35\ \text{nm}.$$

This band-edge estimate is 3.5 percent above (2). Here, however, the trap charge makes a well before any channel electrons arrive, so the confinement energy does not vanish at onset. Near the interface the buffer field is $F_b=Q/\varepsilon\approx0.0098$ V/nm. The lowest level of such a triangular well behind a hard wall is

$$E_1=2.338\left(\frac{\hbar^2q^2F_b^2}{2m}\right)^{1/3}\approx0.06\ \text{eV},$$

where $-2.338$ is the first zero of the Airy function. At onset this level, rather than the band edge, meets the Fermi level, so $\mu=E_1$ in (3) and the drop needed is 1.26 V instead of 1.20 V. The threshold becomes about 4.6 nm, some 9 percent above (2), which is comparable with the effect of a 10 percent error in $\sigma$. With the finite step instead of the hard wall the level is 0.055 eV and the threshold 4.55 nm, 8 percent above (2). Because $Q$ grows as $\sqrt N$, a hundred times more traps at the same $u$ would make $Q/q$ ten times larger, about one third of $\sigma/q$, and the uncharged-buffer formula would then fail badly.

## Calculated quantities

```
donor depth E_D = 1.65 eV
band offset dE_C = 0.45 eV
net polarization charge = 2.40 uC/cm2
same as sheet density = 1.498e+13 cm^-2
relative permittivity = 9.5
permittivity = 8.4115e-13 F/cm
E_D - dE_C = 1.20 eV
barrier field at onset = 2.853 MV/cm
CRITICAL THICKNESS = 4.206 nm
critical thickness = 79.5 bohr
shift for +0.1 eV in E_D = 0.350 nm
t_cr with sigma 10% lower = 4.673 nm
case 1: E_D, dE_C = 1.65, 0.45 eV
case 1: sigma/q = 1.498e+13 cm^-2
case 1: onset Poisson 10 K, formula = 4.183, 4.206 nm
case 2: E_D, dE_C = 1.20, 0.30 eV
case 2: sigma/q = 8.000e+12 cm^-2
case 2: onset Poisson 10 K, formula = 5.865, 5.906 nm
case 3: E_D, dE_C = 2.00, 0.60 eV
case 3: sigma/q = 2.000e+13 cm^-2
case 3: onset Poisson 10 K, formula = 3.657, 3.675 nm
case 1: onset Poisson 40 K = 4.062 nm
density marking the onset = 1.0e+10 cm^-2
surface donor density = 1.0e+14 cm^-2
device barrier = 20.0 nm
device n_s, simple law = 1.183e+13 cm^-2
device field, simple law = 0.600 MV/cm
device n_s, semiclassical 300 K = 1.102e+13 cm^-2
device n_s, Hartree 300 K = 1.059e+13 cm^-2
channel mass = 0.20 m_e
Hartree lowest level = 0.400 eV
Hartree Fermi level above edge = 0.509 eV
2D exchange lowering = 0.079 eV
its effect on n_s, about = 2.07e+11 cm^-2
level at 1e10 cm^-2 = 3.801 meV
level at 8e10 cm^-2 = 15.202 meV
scaling exponent = 0.6666
n_s at t_cr, 300 K = 1.01e+12 cm^-2
n_s at t_cr/2, 300 K = 4.28e+08 cm^-2
buffer trap density = 1.0e+16 cm^-3
buffer bending = 2.50 eV
buffer charge / q = 5.12e+11 cm^-2
t_cr with buffer charge = 4.355 nm
barrier mass = 0.25 m_e
attempt rate = 1e+13 1/s
WKB exponent at t_cr = 21.76
tunnelling time at t_cr = 2.8e-04 s
WKB exponent at device barrier = 103.5
tunnelling time at device = 8.6e+31 s
emission time 300 K = 5.2e+14 s
temperature for 1 s emission = 640 K
barrier gap, rough = 4.0 eV
donor-free hole threshold = 12.44 nm
```
